# Why conduction envelopes of different subbands need not be orthogonal

Take two electron states of a 10 nm semiconductor well and compute the dipole matrix element between them from their conduction envelopes. With the origin of $z$ at the left edge of the well, the answer for the structure treated below is $-1.86$ nm. Move the origin 50 nm to the left, and the same integral gives $-3.37$ nm. The absorption strength goes as the square of this number, so it has changed by a factor of 3.3, although nothing physical has moved.

A dipole between two states can depend on the origin only if the states overlap. The calculation has therefore treated two eigenstates of different energy as if they were not orthogonal.

## The belief and its appeal

The belief is this: the envelopes $f_n(z)$ of a quantum well solve a Schrödinger equation with an effective mass, the equation is Hermitian, and so envelopes of different energy are orthogonal.

For a mass that depends on position alone, this is correct. The equation is

$$-\frac{d}{dz}\left[A(z)\,f_n'\right]+E_c(z)f_n=E_nf_n,\qquad A=\frac{\hbar^2}{2m(z)},$$

with $f$ and $Af'$ continuous at interfaces. Multiply by $f_m$, integrate by parts, and do the same with $m$ and $n$ exchanged. The right-hand sides differ by $(E_n-E_m)\int f_mf_n\,dz$ and the left-hand sides are equal, so the overlap vanishes.

An electron well above the band edge is heavier than one at the edge, and a good calculation lets the mass depend on energy, $m(E,z)$. The equation looks the same as before and is solved in the same way. It is easy to carry the orthogonality over with it. But each solution now has its own mass profile $m(E_n,z)$. The functions $f_m$ and $f_n$ are eigenfunctions of two different Hermitian operators, and the theorem concerns eigenfunctions of one.

## Where the energy dependence comes from

Consider motion along the growth axis, with zero in-plane wavevector, and keep one conduction and one valence band. The wavefunction is

$$\Psi(z)=f(z)\,u_c(z)+g(z)\,u_v(z),$$

where $u_c$ and $u_v$ are the rapidly varying cell functions, taken to be the same in all layers. Their phases are chosen so that the envelopes $f,g$ and the interband coupling $P$ are real. The envelopes obey

$$Ef=E_cf+Pg',\qquad Eg=E_vg-Pf'. \tag{1}$$

Here $E_c(z)$ and $E_v(z)$ are the band edges, and $P$ is the same throughout. The opposite signs make the pair Hermitian, because $d/dz$ changes sign under integration by parts. Both $f$ and $g$ are continuous.

For a bound state whose energy lies above $E_v$ in every layer, the second equation gives

$$g=-\frac{P\,f'}{E-E_v}. \tag{2}$$

Inserting this in the first equation yields

$$-\frac{d}{dz}\left[A(E,z)f'\right]+E_cf=Ef,\qquad A(E,z)=\frac{P^2}{E-E_v(z)}. \tag{3}$$

Writing $A=\hbar^2/2m$ identifies the mass:

$$m(E,z)=\frac{\hbar^2\,[E-E_v(z)]}{2P^2}=m_c\left[1+\frac{E-E_c}{E_g}\right],\qquad m_c=\frac{\hbar^2E_g}{2P^2},$$

with $E_g=E_c-E_v$ the local gap. Since $Af'=-Pg$, the continuity of $Af'$ is the continuity of $g$. In this model the energy-dependent mass is thus the trace left by a component that has been eliminated from the equation but not from the state.

## The overlap

Multiply (3) for state $n$ by $f_m$ and integrate. The boundary terms at infinity vanish for bound states, and those at the interfaces cancel because $f_m$ and $A_nf_n'$ are continuous. With $A_n=A(E_n,z)$,

$$E_n\int f_mf_n\,dz=\int E_cf_mf_n\,dz+\int A_n f_m'f_n'\,dz.$$

Exchanging $m$ and $n$ changes $E_n$ to $E_m$ and $A_n$ to $A_m$. Subtraction removes the $E_c$ term:

$$(E_n-E_m)\int f_mf_n\,dz=\int(A_n-A_m)f_m'f_n'\,dz. \tag{4}$$

For an energy-independent mass the right-hand side is zero. Here it is not:

$$A_n-A_m=P^2\,\frac{(E_m-E_v)-(E_n-E_v)}{(E_n-E_v)(E_m-E_v)}=-(E_n-E_m)\frac{P^2}{(E_n-E_v)(E_m-E_v)}.$$

By (2), the product of valence envelopes is

$$g_mg_n=\frac{P^2f_m'f_n'}{(E_m-E_v)(E_n-E_v)},$$

since the two minus signs multiply to plus. The right-hand side of (4) is therefore $-(E_n-E_m)\int g_mg_n\,dz$. Dividing by $E_n-E_m\neq0$ gives

$$\int f_mf_n\,dz=-\int g_mg_n\,dz. \tag{5}$$

The conduction envelopes overlap by as much as the valence envelopes do, with the opposite sign. The quantity that vanishes is $\int(f_mf_n+g_mg_n)\,dz$.

This sum is the overlap of the wavefunctions themselves. In $\int\Psi_m\Psi_n\,dz$ the envelopes vary little over one cell, so the products of cell functions may be replaced by their cell averages: 1 for $u_c^2$ and $u_v^2$, and 0 for $u_cu_v$. What remains is the sum in (5), to leading order in the slowness of the envelopes.

Making the $f_n$ orthogonal by subtracting a multiple of $f_1$ from $f_2$ is no cure. The result would solve (3) at $E_2$ only if $f_1$ did so too. But a one-dimensional bound solution at a given energy is unique up to a factor, so $f_1$ would then be proportional to $f_2$. Relation (5) excludes this: if $f_2=cf_1$, then by (2) both $f_1f_2$ and $g_1g_2$ have the sign of $c$ wherever they are not zero, and their integrals could not be opposite.

## A step well in numbers

The example has a 5 nm deep layer, a 5 nm step to its right, and thick barriers. Energies are measured from the conduction edge of the deep layer.

| Layer | $E_c$ (eV) | $E_v$ (eV) |
|---|---|---|
| Deep layer | 0.000 | $-0.750$ |
| Step | 0.200 | $-0.830$ |
| Barriers | 0.500 | $-0.950$ |

The band-edge mass in the deep layer is $0.043\,m_0$, which fixes $P=0.815$ eV nm. Matching $f$ and $Af'$ at the interfaces gives three bound states, at 0.1026, 0.2809 and 0.3965 eV. Diagonalizing the first-order pair (1) on a grid reproduces these energies to within 0.0004 meV.

In the deep layer, the mass of the first state is

$$0.043\,m_0\times\frac{0.1026+0.750}{0.750}=0.0489\,m_0,$$

and that of the second is $0.0591\,m_0$. The two states do not share one mass profile.

With each state normalized by $\int(f^2+g^2)\,dz=1$, and $f$ taken positive in the left barrier, the overlap of states 1 and 2 is made up as follows.

| Region | $\int f_1f_2\,dz$ | $\int g_1g_2\,dz$ |
|---|---|---|
| Left barrier | $+0.0369$ | $+0.0096$ |
| Deep layer | $+0.1876$ | $+0.0156$ |
| Step | $-0.2471$ | $+0.0042$ |
| Right barrier | $-0.0054$ | $-0.0014$ |
| Sum | $-0.0279$ | $+0.0279$ |

The cancellation holds for the whole integral and not region by region.

One row can be checked by hand. In the left barrier $f\propto e^{\kappa z}$, and (3) gives $\kappa^2=(E_c-E)(E-E_v)/P^2$. From (2),

$$\frac{g}{f}=-\frac{P\kappa}{E-E_v}=-\sqrt{\frac{E_c-E}{E-E_v}}.$$

This is $-\sqrt{0.3974/1.0526}=-0.614$ for state 1 and $-\sqrt{0.2191/1.2309}=-0.422$ for state 2. Their product, 0.259, is the ratio $0.0096/0.0369$ in the table, within rounding.

The valence shares of the two states, $\int g^2\,dz$, are 5.8% and 9.0%. If each $f$ is normalized alone, the overlap becomes

$$S=\frac{-0.0279}{\sqrt{(1-0.058)(1-0.090)}}=-0.030.$$

Its square is 0.0009. For a rough estimate of populations this may be harmless. It is not harmless when multiplied by a large length.

## Which condition matters

Several features of the well could be blamed for the overlap, and they can be separated.

**Position dependence alone.** Keep the different band-edge masses of the layers but freeze their energy dependence. The computed overlap drops from $-0.030$ to about $10^{-14}$, which is numerical zero.

**A large gap.** Multiply all gaps and $P^2$ by a factor $s$, holding the conduction edges and band-edge masses fixed. For large $s$ the envelopes approach those of the fixed-mass problem, and $E-E_v\approx sE_g$. The right-hand side of (5) then becomes

$$-\int\frac{sP^2f_m'f_n'}{(sE_g)^2}\,dz\propto\frac1s.$$

The computed overlaps are $-0.00176$ at $s=20$ and $-0.00088$ at $s=40$, in the ratio 0.50. Extrapolating the first value back to $s=1$ gives $20\times(-0.00176)=-0.035$, about 17% larger in magnitude than the actual overlap. The leading-order law therefore gives the size at the real gap, but not an accurate value.

**Symmetry.** In a symmetric well, $f_1$ is even and $f_2$ is odd, so their overlap vanishes whatever the mass does. States 1 and 3 are both even and have no such protection. For a symmetric 10 nm well with the same deep-layer and barrier materials, the normalized overlap is zero for the pair 1–2 and $+0.030$ for the pair 1–3.

**Hard walls.** In a uniform layer of width $L$ with $f=0$ at both ends, (3) gives $f_n\propto\sin(n\pi z/L)$ at every energy. The mass changes the energies but not the shapes, so the conduction envelopes are orthogonal although $m$ depends on $E$. This familiar model hides the effect.

The accurate statement is thus that the envelopes need not be orthogonal. Equation (4) decides each case.

## Repairing the dipole

Let $z$ multiply both envelopes, leaving out any dipole between $u_c$ and $u_v$ inside a cell. The matrix element is

$$z_{mn}=\int z\,(f_mf_n+g_mg_n)\,dz.$$

Replacing $z$ by $z+a$ adds $a\int(f_mf_n+g_mg_n)\,dz=0$. The conduction-only dipole, with each $f$ normalized alone, instead gains $aS$. For $a=50$ nm this is $50\times(-0.0302)=-1.51$ nm, which accounts for the change from $-1.86$ to $-3.37$ nm.

The two-component dipole is $-1.68$ nm for both origins. The square of the conduction-only dipole is 1.23 times the square of this value with the origin at the well edge, and 4.0 times with the distant origin. With the origin at the centre of the well, $a=-5$ nm, the conduction-only value is $-1.71$ nm and the ratio of squares falls to 1.04, so the customary choice leaves an error of only a few percent here. It does not settle the matter in principle: since the conduction-only value is linear in $a$, a suitable origin can give any value at all, including the right one, which for this pair occurs with the origin near $z=6$ nm.

There is a second way to the same number. Let $H$ be the operator on the right of (1). Since $(zg)'-zg'=g$, and likewise for $f$,

$$(Hz-zH)\begin{pmatrix}f\\g\end{pmatrix}=P\begin{pmatrix}g\\-f\end{pmatrix}.$$

Taking the matrix element between states $m$ and $n$, with $H$ acting to the left on state $m$, gives

$$(E_m-E_n)\,z_{mn}=P\int(f_mg_n-g_mf_n)\,dz.$$

The right-hand side contains no $z$ and so cannot depend on the origin. Evaluated for states 1 and 2, it also gives $-1.68$ nm. In this model the transition current is carried by products of one conduction and one valence envelope.

## Normalization is affected too

The eliminated component also counts in the norm. Raise the conduction edge of the deep layer by a small amount, holding $E_v$, $P$ and the other layers fixed. For a normalized eigenstate of the Hermitian pair (1), the first-order change of energy is the expectation value of the change in $H$:

$$\frac{\partial E_n}{\partial E_c^{\rm deep}}=\int_{\rm deep}f_n^2\,dz,\qquad \int(f_n^2+g_n^2)\,dz=1.$$

For state 2 this weight is 0.237, and a finite difference of the computed energies gives the same value. Normalizing $f_2$ alone gives 0.260. The error is the factor $1/(1-0.090)=1.10$, so every shift of this state caused by a change of $E_c$ alone would be 10% too large. An electrostatic potential moves $E_c$ and $E_v$ together. Its weight is $\int_{\rm deep}(f_n^2+g_n^2)\,dz$, which is 0.299 for state 2, and the value 0.260 is then 13% too small.

## More bands, and real wells

Real semiconductors have more than one valence band. Suppose several bands $j$ are eliminated and an energy-independent kinetic term $A_0$ is kept:

$$A(E,z)=A_0+\sum_j\frac{P_j^2}{E-E_{v,j}},\qquad g_j=-\frac{P_jf'}{E-E_{v,j}}.$$

In $A_n-A_m$ the constant $A_0$ cancels, and each remaining term repeats the algebra above. Equation (4) then gives

$$\int f_mf_n\,dz=-\sum_j\int g_{j,m}\,g_{j,n}\,dz.$$

All eliminated components are needed. Keeping only some of them generally leaves a remainder, except where each overlap vanishes separately, as for states of opposite parity or in a uniform layer with hard walls.

The parameters of the step well are rough typical values for InGaAs wells with InAlAs barriers, a system used in intersubband devices; the step would be an intermediate alloy. The single $P$ implies a barrier mass of $0.083\,m_0$, somewhat above a rough typical $0.075\,m_0$. An extended model with this lighter barrier, a split-off band 0.33 eV below the upper valence edge, the free-electron kinetic term, and the coupling refitted in each layer to the band-edge mass changes the transition energy from 178 to 181 meV and the normalized overlap from $-0.030$ to $-0.027$. Before that normalization, its conduction overlap of $-0.0254$ is balanced by $+0.0198$ from the upper valence band and $+0.0056$ from the split-off band. In the two-band model, a gap wider by 0.07 eV in every layer, roughly the effect of cooling, gives 176 meV and $-0.028$ when $P$ is held fixed, so that the band-edge masses grow with the gap. All three versions have a Kane energy $2m_0P^2/\hbar^2$ of 17 to 19 eV, below the roughly 25 eV usually quoted for InGaAs. A larger Kane energy, with a negative remote-band term $A_0$ that keeps the same band-edge masses, makes $A_n-A_m$ in (4) larger, so the overlap can be expected to grow in magnitude. In the three versions computed here the overlap is about three percent, between $-0.027$ and $-0.030$, and its exact value depends on the model.

Real devices also contain charge, and many run under bias. A sheet of $10^{11}$ electrons per cm², spread evenly over the 10 nm with its donors on one side, causes a potential drop of about 6 meV, small beside the 178 meV spacing. A bias field of 50 kV/cm would add 50 meV across the well, and the numbers above would have to be recomputed. Relation (5) survives such a tilt as long as the states can be treated as bound and lie above $E_v$ wherever they extend, because its derivation never used flat band edges. Thermal motion in the plane of the layers mixes in further valence character, of order $k_BT/(E_1-E_v)\approx3\%$ at 300 K. That is not negligible beside the 5.8% share of the first state, and heavy-hole mixing then calls for a larger set of bands. The remaining figures are in the numerical output.

## Numbers as computed

```
Deep layer: gap 0.75 eV, band-edge mass 0.043 m0
Offsets: conduction 0.50 eV, valence 0.20 eV
Widths: deep 5.0 nm, step 5.0 nm
Step edges: Ec 0.200 eV, Ev -0.830 eV
Barrier edges: Ec 0.500 eV, Ev -0.950 eV
Coupling P = 0.8152 eV nm; P^2 = 0.6645 eV^2 nm^2
Barrier band-edge mass implied by P: 0.0831 m0
State 1: E = 0.10263 eV, deep-layer mass 0.04888 m0, valence share 0.0582
State 2: E = 0.28091 eV, deep-layer mass 0.05911 m0, valence share 0.0903
State 3: E = 0.39647 eV, deep-layer mass 0.06573 m0, valence share 0.1439
Transition energy E2-E1 = 178.28 meV
Largest energy difference of two methods = 0.00034 meV
Energy shift, grid 0.02 to 0.01 nm = 0.00102 meV
Overlap 1-2: f part -0.027938, g part +0.027938, sum +6.8e-14
Overlap 1-3: f part +0.028337, g part -0.028337, sum -7.9e-14
Overlap 2-3: f part -0.035910, g part +0.035910, sum -2.2e-14
  1-2 in left barrier: f part +0.03691, g part +0.00957
  1-2 in deep layer: f part +0.18758, g part +0.01560
  1-2 in step: f part -0.24707, g part +0.00416
  1-2 in right barrier: f part -0.00536, g part -0.00139
1-2 overlap of separately normalized f: -0.03018; square 0.000911
Same, energy-independent mass: -8.6e-15
Same, gaps x20: -0.001760; gaps x40: -0.000884; ratio 0.5025
1-2 overlap with explicit 0.5 nm cell functions: 3.9e-05
dE2/dEc(deep): finite difference 0.23689
  two-component weight 0.23689, f-only weight 0.26040
1-2 dipole, origin at well edge: full -1.6758 nm, f only -1.8565 nm
1-2 dipole, origin 50 nm to the left: full -1.6758 nm, f only -3.3657 nm
f-only/full dipole squared: well edge 1.2274, far origin 4.0339
Dipole from interband current: -1.6758 nm
Symmetric 10 nm well, E1 E2 E3 = 0.04924 0.17438 0.33679 eV
  normalized f overlaps: 1-2 -9.6e-17, 1-3 +0.03045
Hard-wall 10 nm layer: f overlap 1-3 -1.2e-15
Extended model inputs: split-off 0.33 eV, barrier mass 0.075 m0
  E2-E1 = 181.38 meV, f overlap -0.02725
  parts: f -0.025417, upper valence +0.019812, split-off +0.005605
Cold gap (+0.07 eV): E2-E1 = 176.08 meV, f overlap -0.02765
Sheet charge 1e+11 cm^-2, permittivity 14: drop at most 6.46 meV
Thermal energy at 300 K = 25.85 meV; divided by E1-Ev(deep) = 0.0303
```
